# Ideal cleavage energy of a silica-like film from bond counting

## Problem

A dense, silica-like interlayer dielectric is split along a flat plane. The crack breaks $N=8$ Si–O bonds per square nanometre of crack plane, and each broken bond costs $D=4.5$ eV. The new surfaces keep the atomic arrangement they had at separation, no water is present, and no energy goes into plastic deformation.

(a) Find the ideal cleavage energy in J/m², and the energy per new face.

(b) Judge whether $N=8$ nm⁻² is reasonable for a network with the density of silica, $\rho=2.2$ g/cm³. How does the answer change for other cuts, and for a film with 30 % porosity?

(c) The film is 1000 nm thick and carries an equal-biaxial stress of 100 MPa. Its Young modulus is 72 GPa and its Poisson ratio 0.17. Can its stored elastic energy pay for cleavage parallel to the film?

(d) Estimate how far surface reconstruction, water, dissipation and temperature could move the result of (a).

The material and film parameters are rough typical values for dense silica; the stress and thickness are round choices for a thin film.

## Solution

### (a) From broken bonds to joules per square metre

Let the crack plane have area $A$ and let $M$ bonds cross it. If the bonds are independent, separating the two halves costs $MD$. The cleavage energy $\Gamma$ is this work divided by the area of the crack plane:

$$
\Gamma=\frac{MD}{A}=ND .
$$

The area $A$ is counted once, although two faces of area $A$ appear. With the given numbers,

$$
\Gamma=(8\ \text{nm}^{-2})(4.5\ \text{eV})=36\ \text{eV/nm}^2 .
$$

One electronvolt is $1.602\times10^{-19}$ J and one square nanometre is $10^{-18}$ m², so

$$
1\ \text{eV/nm}^2=\frac{1.602\times10^{-19}\ \text{J}}{10^{-18}\ \text{m}^2}=0.1602\ \text{J/m}^2 ,
$$

$$
\Gamma=36\times0.1602\ \text{J/m}^2\approx5.8\ \text{J/m}^2 .
$$

The same result follows in molar units. A bond energy of 4.5 eV is 434.2 kJ/mol, and 8 bonds per nm² are $1.328\times10^{-5}$ mol/m². Their product is again 5.8 J/m².

Each broken bond leaves one loose end on either face. Assigning half of its energy to each end gives the energy per face,

$$
\gamma=\frac{\Gamma}{2}=\frac{ND}{2}\approx2.9\ \text{J/m}^2 .
$$

The load or the stored elastic energy has to supply $\Gamma=2\gamma$ per unit of crack-plane area. Using $\gamma$ in its place would halve the required work.

Since $\Gamma$ is a product, small relative changes in its factors add:

$$
\frac{\delta\Gamma}{\Gamma}\approx\frac{\delta N}{N}+\frac{\delta D}{D}.
$$

An error of 10 % in either input therefore shifts the estimate by about 0.6 J/m². The second digit of 5.8 follows from the chosen inputs; it does not express the accuracy of the model.

### (b) Is eight bonds per square nanometre reasonable?

**What has to be counted.** In silica each silicon atom has four oxygen neighbours, and each oxygen bridges two silicon atoms. Suppose the silicon atoms of one Si–O–Si bridge end up on opposite sides of the crack. The oxygen can stay with either of them, so one Si–O bond must break. If both silicon atoms stay on the same side, the oxygen can stay with them and no bond of that bridge need break. The number of broken bonds is thus the number of Si–Si links that cross the cut.

**Density of bridges.** With the molar mass $m=60.08$ g/mol of SiO₂ and Avogadro's constant $N_A$, the silicon density is

$$
n_{\rm Si}=\frac{\rho N_A}{m}=22.05\ \text{nm}^{-3}.
$$

Each silicon takes part in four bridges and each bridge is shared by two silicon atoms. Hence

$$
n_b=\frac{4}{2}\,n_{\rm Si}=2n_{\rm Si}=44.10\ \text{nm}^{-3}.
$$

**A randomly oriented network.** Let $d$ be the Si–Si distance, and let $\theta$ be the angle between a link and the normal of the plane. The link extends a distance $d|\cos\theta|$ along the normal. It crosses the plane if its lower end lies within that distance below the plane. For links of this orientation, the number crossing per unit area is their density times $d|\cos\theta|$. Averaging over all orientations gives

$$
N=n_b\,d\,\langle|\cos\theta|\rangle .
$$

For an isotropic distribution the weight of $\theta$ is $\tfrac12\sin\theta\,d\theta$. The two hemispheres contribute equally, so

$$
\langle|\cos\theta|\rangle
=\frac12\int_0^\pi|\cos\theta|\sin\theta\,d\theta
=\int_0^{\pi/2}\cos\theta\sin\theta\,d\theta
=\left[\frac{\sin^2\theta}{2}\right]_0^{\pi/2}
=\frac12 ,
$$

and therefore

$$
N=\frac{n_b d}{2}.
$$

**A model for the distance.** To obtain $d$ without a further input, place the silicon atoms on a diamond lattice with cubic edge $a$ and put one oxygen in each link. This is an ordered stand-in for the glass, with the same density and connectivity. The cubic cell holds eight silicon atoms, so

$$
a=\left(\frac{8}{n_{\rm Si}}\right)^{1/3}=0.7132\ \text{nm}.
$$

Nearest neighbours are separated by the vector $(a/4,a/4,a/4)$ or an equivalent one. Its length is

$$
d=\sqrt{3\left(\frac a4\right)^2}=\frac{\sqrt3}{4}a=0.3088\ \text{nm}.
$$

The mean over randomly oriented planes is then

$$
N=\frac{44.10\times0.3088}{2}\ \text{nm}^{-2}=6.81\ \text{nm}^{-2},
\qquad \Gamma\approx4.9\ \text{J/m}^2 .
$$

**Particular planes.** The ordered model also shows how much the cut matters. Divide the silicon sites into two interpenetrating face-centred cubic sets, A and B, so that every link joins an A site to a B site. There are $4/a^3$ sites of each set per volume. The number of A sites per area in one layer is this density times the layer spacing.

- For a (100) cut, the A layers are $a/2$ apart and each holds $(4/a^3)(a/2)=2/a^2$ sites per area. Two of the four links of each site point across the cut, so $N=4/a^2=7.86$ nm⁻².
- For a (110) cut, the layers are $a/(2\sqrt2)$ apart. Each holds $\sqrt2/a^2$ A sites and as many B sites per area. Each A site just below the cut has one link upward, and each A site just above has one link downward. Together they give $N=2\sqrt2/a^2=5.56$ nm⁻².
- For a (111) cut, the A layers are $a/\sqrt3$ apart and hold $4/(\sqrt3a^2)$ sites per area. The cut can be placed where each A site has a single link across it, which gives $N=4/(\sqrt3a^2)=4.54$ nm⁻². Shifted to the other gap between layers, it would break three links per site, $N=13.6$ nm⁻².

Direct counting of links in a large piece of this lattice gives 7.86, 5.56 and 4.54 nm⁻² for the three planes, and 6.81 nm⁻² for the mean over 400 random planes. These agree with the formulas. The mean over 400 random planes carries a sampling error of about 0.03 nm⁻², so its last digit is not significant.

The assumed 8 nm⁻² is therefore reasonable, but, apart from the costly dense (111) gap, it lies above all of these cuts. It is close to the (100) value and about 17 % above the random mean. A glass has no lattice planes, so the spread from 4.5 to 7.9 nm⁻² shows the sensitivity to the path and is not a prediction for particular planes in glass.

**Porosity.** Let a fraction $p$ of the volume be empty, and let the remaining skeleton keep its local structure. The link length and the distribution of orientations are unchanged, while the mean link density falls to $(1-p)n_b$. The mean over flat random cuts becomes

$$
N_p=(1-p)\frac{n_b d}{2}.
$$

For $p=0.30$,

$$
N_p=0.70\times6.81\ \text{nm}^{-2}=4.77\ \text{nm}^{-2},
\qquad \Gamma_p\approx3.4\ \text{J/m}^2 .
$$

This scaling was tested by removing the links whose midpoints lie inside a regular array of spherical voids. With a fraction 0.676 of the links left, the formula gives 4.60 nm⁻² and counting over random planes gives 4.62 nm⁻². The limit $p\to0$ returns the dense result. The formula ignores the pore walls. If the silicon atoms inside the pores are removed instead, the links that cross a wall are lost as well. Separate spherical pores of radius $r$ have a wall area $3p/r$ per volume, crossed by $n_\times\approx(3p/r)\,n_bd/2$ links per volume. The remaining silicon atoms carry $2(1-p)n_b$ link ends, two for each intact link and one for each crossing link, so the intact fraction is $(1-p)-3pd/(4r)$. For $p=0.30$ and $r=1.2$ nm this is 0.64, which gives $N_p\approx4.4$ nm⁻² and $\Gamma_p\approx3.15$ J/m². At high porosity the formula becomes a poor guide to fracture, because a crack need not follow a flat plane and can seek out thin walls between pores.

| Case, with $D=4.5$ eV | $N$ (nm⁻²) | $\Gamma$ (J/m²) |
|---|---:|---:|
| Assumed dense cut | 8.0 | 5.8 |
| Model (100) cut | 7.9 | 5.7 |
| Model random mean | 6.8 | 4.9 |
| Model (110) cut | 5.6 | 4.0 |
| Model (111) cut, sparse gap | 4.5 | 3.3 |
| Random mean, 30 % porosity | 4.8 | 3.4 |

The bond energy is held fixed throughout the table, and all cases are dry and unreconstructed.

### (c) Can the film stress pay for the cleavage?

Let the in-plane stresses be $\sigma_x=\sigma_y=\sigma$, with no stress normal to the film. For an isotropic, linearly elastic film, Hooke's law gives

$$
\epsilon_x=\frac{\sigma_x-\nu\sigma_y}{E}
=\frac{(1-\nu)\sigma}{E}=\epsilon_y .
$$

The elastic energy per volume is half the sum of stress times strain. The normal direction contributes nothing because its stress is zero. Multiplication by the thickness $h$ gives the energy per film area:

$$
U=\frac h2(\sigma\epsilon_x+\sigma\epsilon_y)
=h\sigma\epsilon_x
=\frac{(1-\nu)\sigma^2h}{E}.
$$

For the given film,

$$
U=\frac{0.83\,(10^8\ \text{Pa})^2(10^{-6}\ \text{m})}{72\times10^9\ \text{Pa}}
\approx0.115\ \text{J/m}^2 .
$$

This is 2.0 % of the cleavage energy found in (a). On a rigid substrate, without external load, the film's own energy cannot pay for dry cleavage over an area that is wide compared with the thickness.

Setting $U=\Gamma$ gives the thickness at which the two energies match:

$$
\frac{(1-\nu)\sigma^2h^*}{E}=\Gamma
\quad\Longrightarrow\quad
h^*=\frac{\Gamma E}{(1-\nu)\sigma^2}\approx50\ \mu\text{m}.
$$

Under the stated conditions and for the $\Gamma$ of (a), $h>h^*$ is necessary for such cleavage but does not ensure it; the lowest value in the table of (b), 3.3 J/m², would give about 28 µm. The detached film may keep part of its strain, and a crack must first have a place to start. Because $h^*$ varies as $1/\sigma^2$, doubling the stress at fixed $\Gamma$, $E$ and $\nu$ reduces it fourfold.

The comparison applies to a crack parallel to the film. A crack running through the thickness creates faces perpendicular to the film and relaxes a strip on either side, so its energy balance involves different areas. The value of $h^*$ is not a safe thickness against that kind of cracking. It also does not describe separation at an interface with another material, whose bonds have their own density and energy.

### (d) What the ideal estimate leaves out

**Reconstruction.** Loose silicon and oxygen ends on the same face may join again. Let a fraction $f$ of the broken bonds be restored in this way, each at a strain cost $s$. Each restored bond returns $D-s$, so the mean net cost per broken bond is $D-f(D-s)$ and

$$
\Gamma_{\rm rec}=N\left[D-f(D-s)\right].
$$

For $f=0$, or for $s=D$, nothing is gained and the original result returns. As an illustration, take $f=0.5$ and $s=1.0$ eV:

$$
D-f(D-s)=4.5-0.5(4.5-1.0)=2.75\ \text{eV},
$$

$$
\Gamma_{\rm rec}=8\times2.75\times0.1602\ \text{J/m}^2\approx3.5\ \text{J/m}^2 .
$$

This is a reduction of 39 %. The values of $f$ and $s$ are assumptions. There are at least enough partners for them: if the oxygen of each of 1000 broken bridges goes to either face at random, a mean fraction of 0.975 of the bonds could be restored by pairing unlike ends on the same face. That count ignores whether the partners are close enough to meet, so it does not predict $f$.

**Water.** A water molecule can open a bridge by the reaction

$$
\text{Si–O–Si}+\text{H}_2\text{O}\longrightarrow2\,\text{Si–OH}.
$$

One Si–O bond and one O–H bond are broken, and one of each is formed. The total numbers of Si–O and O–H bonds do not change. If every bond of a given kind has the same energy, the net energy of the reaction is zero, and the whole 5.8 J/m² disappears from the energy balance.

This does not mean that wet silica separates without work. The cancellation leaves the outcome to terms that the bond sum omits, such as strain, hydrogen bonding and the differing strengths of bonds in different surroundings. The reaction also has a rate, and it needs one water molecule per broken bond, here 8 per nm², delivered to the crack tip. The estimate in (a) is therefore tied to a dry crack, or to one that moves too fast for water to take part.

**Dissipation and roughness.** The measured dry fracture energy of silica is roughly 8 J/m², about 2 J/m² above the estimate. Inelastic deformation near the tip and a rough crack surface would both raise the measured value. The difference cannot be assigned to either of them, since the choice of $N$, the choice of $D$ and the neglect of reconstruction change the estimate by comparable amounts. The value 4.5 eV has the size of a mean Si–O bond energy, and splitting one bridge into two unrelaxed radical ends can cost more. For the small model H₃Si–O–SiH₃ at a fixed geometry, without zero-point energy, PBE0 gives 5.3 to 5.4 eV in two small basis sets, which at $N=8$ nm⁻² would mean 6.8 to 6.9 J/m².

**Temperature.** At 300 K the thermal energy is $kT=0.0259$ eV, or 0.57 % of the bond energy. A correction of order $kT$ per broken bond is thus small beside the other uncertainties. This comparison concerns the energy balance. It says nothing about the rate of thermally assisted bond breaking, which depends on a barrier that stress can lower.

### The estimate beside real dielectrics

The density and elastic constants used here are typical of dense silica, and 5.8 J/m² has the same order as its rough dry fracture energy. Porous low-k films depart from the model in several ways. Pores remove bridges, which at 30 % porosity lowers the random-cut estimate from 4.9 to 3.4 J/m². In organosilicate films, terminal groups such as methyl replace some of the bridges and lower $N$ further. Such films are also much more compliant than dense silica; since $h^*$ is proportional to $\Gamma E$, it falls with both factors at fixed stress and Poisson ratio. Moisture is a further departure: within the bond-additive model, with equal energies for all bonds of a kind, it can cancel the entire dry bond cost. The 50 µm obtained in (c) should therefore not be carried over to a porous or wet film.

## Values computed for the example and the checks

```
Input broken bonds: 8.0 per nm^2
Input bond energy: 4.50 eV
One eV/nm^2: 0.16022 J/m^2
Cleavage energy: 36.0 eV/nm^2
Cleavage energy: 5.768 J/m^2
Energy per face: 2.884 J/m^2
Bond energy per mole: 434.2 kJ/mol
Broken bonds in moles: 1.3284e-05 mol/m^2
Input mass density (rough): 2.2 g/cm^3
Input molar mass SiO2: 60.08 g/mol
Si density: 22.05 per nm^3
Bridge density: 44.10 per nm^3
Model lattice edge a: 0.7132 nm
Model Si-Si distance: 0.3088 nm
Cut (100): formula 7.86, counted 7.86 per nm^2
  its cleavage energy: 5.67 J/m^2
Cut (110): formula 5.56, counted 5.56 per nm^2
  its cleavage energy: 4.01 J/m^2
Cut (111) sparsest: formula 4.54, counted 4.54 per nm^2
  its cleavage energy: 3.27 J/m^2
Cut random mean: formula 6.81, counted 6.81 per nm^2
  its cleavage energy: 4.91 J/m^2
Void test, solid fraction: 0.676
Void test, formula: 4.60 per nm^2
Void test, counted: 4.62 per nm^2
Example porosity: 0.30
Porous random cut: 4.77 per nm^2
Porous cleavage energy: 3.44 J/m^2
Input Young modulus (rough): 72 GPa
Input Poisson ratio (rough): 0.17
Input film stress: 100 MPa
Input film thickness: 1000 nm
Stored film energy: 0.1153 J/m^2
Stored / cleavage energy: 2.00 %
Thickness where they are equal: 50.0 um
Restored bond fraction (illustrative): 0.50
Strain cost per restored bond (illustrative): 1.0 eV
Rejoinable fraction by end count: 0.975
Net energy per broken bond: 2.75 eV
Reconstructed cleavage energy: 3.52 J/m^2
Reduction by reconstruction: 38.9 %
Water reaction, change in Si-O bonds: 0
Water reaction, change in O-H bonds: 0
Water needed, one per bond: 8.0 molecules per nm^2
Measured dry fracture energy (rough): 8 J/m^2
Rough excess over estimate: 2.2 J/m^2
Temperature: 300 K
Thermal energy kT: 0.0259 eV
kT / bond energy: 0.57 %
```
